# How does one flipped spin destabilise the Nagaoka ferromagnet, and can I see it on a small cluster?

Take the Hubbard model with nearest-neighbour hopping at $U=\infty$ on a simple cubic lattice. With one hole, Nagaoka's theorem gives a fully polarised ground state. But reversing a spin seems to let an electron drop from the Fermi level to the bottom of the band, which looks like a gain at any doping. What is the cost that opposes this gain, and at what hole density does the gain win? Is there a cluster small enough to do the balance by hand?

## Answer

The flipped electron blocks a site for all the others, and it needs a hole to hop into. Both effects can be evaluated in closed form on a single cube of eight sites. On the infinite simple cubic lattice the same formula makes the polarised state unstable once the hole density passes 0.32.

### Model and criterion

Put $N$ electrons on $L$ sites, each with $z$ neighbours, so that the doping is $\delta=1-N/L$. The Hamiltonian is

$$H=-t\sum_{\langle ij\rangle,\sigma}P\,(c^\dagger_{i\sigma}c_{j\sigma}+\text{h.c.})\,P,\qquad t>0,$$

where each bond is counted once and $P$ removes states with a doubly occupied site.

With all spins up, the electrons are free spinless fermions. Their lowest energy $E_P$ is the sum of the lowest $N$ levels, and I call the highest of these $\varepsilon_F$. Since $H$ commutes with the total spin, every state with $S=N/2$ has an energy of at least $E_P$. By the variational principle, a trial state with $\Delta E=E-E_P<0$ proves that the ground state is not fully polarised. A result $\Delta E\ge0$ leaves the question open.

### The energy of one flip

Remove the electron at $\varepsilon_F$. The remaining $N-1$ up electrons form a Slater determinant $|F\rangle$ with energy $Le=E_P-\varepsilon_F$. Let $h_i=1-n_{i\uparrow}$, and define in this state

$$d=\langle h_i\rangle=\delta+\frac1L,\qquad g_{ij}=\langle c^\dagger_{i\uparrow}c_{j\uparrow}\rangle .$$

I assume that $d$ is uniform and that every site has the same set of $z$ real bond amplitudes $g_{ij}$. Then $e=-t\sum_j g_{ij}$, with the sum running over the neighbours of $i$.

Now put the electron back with spin down, in the uniform orbital at the band bottom $\varepsilon_b=-zt$, and apply the Gutzwiller projection:

$$|\psi\rangle=\frac1{\sqrt L}\sum_i c^\dagger_{i\downarrow}h_i|F\rangle,\qquad \langle\psi|\psi\rangle=d .$$

**Up electrons.** Let $T$ be their hopping operator. With the down electron on site $i$, we need

$$h_iTh_i=h_iT-h_iTn_{i\uparrow}.$$

The first term has the expectation value $Led$, because $|F\rangle$ is an eigenstate of $T$. The second contains the hops that empty site $i$, so $\langle h_iTn_{i\uparrow}\rangle=-t\sum_jg_{ij}=e$. After division by the norm, the up electrons have the energy $Le-e/d$.

**Down electron.** A hop from $i$ to $j$ requires both sites to be free of up electrons. Wick's theorem gives $\langle h_ih_j\rangle=d^2-g_{ij}^2$, so the down electron has the energy

$$K_\downarrow=-t\sum_j\left(d-\frac{g_{ij}^2}{d}\right).$$

Adding the two and subtracting $E_P=Le+\varepsilon_F$ gives

$$\Delta E=-\frac ed-\varepsilon_F+K_\downarrow .\tag{1}$$

If all bonds have the same amplitude $g=-e/(zt)$, this becomes

$$\Delta E=-\frac ed-\varepsilon_F+\varepsilon_b\,d\left[1-\left(\frac{e}{dzt}\right)^2\right].\tag{2}$$

For unequal bonds, (1) exceeds (2) by $(t/d)\sum_j(g_{ij}-g)^2$, where $g$ is their mean.

The cost you ask about is $-e/d$. The one-particle levels sum to zero, so $-e/d$ is the mean energy of the levels left empty in $|F\rangle$. None of them lies below $\varepsilon_F$, so the blocking cost cancels at least the whole term $-\varepsilon_F$. Any net gain has to come from $K_\downarrow$, whose magnitude is at most $ztd$ rather than $zt$.

### One cube

The smallest rectangular block with bonds along all three axes has $L=8$ sites, 12 bonds and $z=3$. Label the sites by $\mathbf r\in\{0,1\}^3$. The orbitals are $e^{i\mathbf k\cdot\mathbf r}/\sqrt8$ with each $k_\alpha$ equal to $0$ or $\pi$, and

$$\varepsilon_{\mathbf k}=-t\sum_\alpha\cos k_\alpha,\qquad g_\alpha=\frac18\sum_{\mathbf k\in F}\cos k_\alpha$$

are the levels and the bond amplitude along axis $\alpha$. The levels are $-3t,-t,t,3t$, with degeneracies 1, 3, 3, 1. I fill them in the order $\mathbf k/\pi=000,100,010,001,011,101,110,111$.

Take $N=5$. The state $|F\rangle$ fills the two lowest shells, so $d=1/2$, $e=-3t/4$ and $\varepsilon_F=t$. All three bond amplitudes equal $1/4$, and (2) gives

$$\Delta E=\frac32t-t-\frac32t\left(1-\frac14\right)=-\frac58t .$$

Five electrons on a cube therefore do not have a fully polarised ground state. Equation (1) gives the other fillings in the same way, with energies in units of $t$:

| $N$ | $\delta$ | $d$ | $8(g_x,g_y,g_z)$ | $-e/d$ | $-\varepsilon_F$ | $K_\downarrow$ | $\Delta E$ |
|---|---|---|---|---|---|---|---|
| 8 | 0 | 1/8 | (1, 1, 1) | 3 | −3 | 0 | 0 |
| 7 | 1/8 | 1/4 | (2, 2, 0) | 2 | −1 | −1/4 | 3/4 = 0.750 |
| 6 | 1/4 | 3/8 | (3, 1, 1) | 5/3 | −1 | −2/3 | 0 |
| 5 | 3/8 | 1/2 | (2, 2, 2) | 3/2 | −1 | −9/8 | −5/8 = -0.625 |
| 4 | 1/2 | 5/8 | (1, 1, 3) | 1 | 1 | −8/5 | 2/5 = 0.400 |
| 3 | 5/8 | 3/4 | (0, 2, 2) | 2/3 | 1 | −25/12 | −5/12 ≈ -0.417 |
| 2 | 3/4 | 7/8 | (1, 1, 1) | 3/7 | 1 | −18/7 | −8/7 ≈ -1.143 |

Without holes nothing can hop, and the flip is free. With one hole it costs energy, with two it breaks even, and with three it wins. The sign turns positive again at $N=4$ because $\varepsilon_F$ falls by $2t$ across the gap between shells, which outweighs the decrease of the other two terms.

### A check against the true ground state

For $N=2$ the cube can be solved outright. Take one up and one down electron, with an amplitude $\psi_r$ that depends on the number $r$ of bonds separating them. This amplitude is symmetric, so it describes a singlet, and the projection sets $\psi_0=0$. Each electron has $r$ hops that shorten the separation and $3-r$ that lengthen it:

$$E\psi_1=-4t\psi_2,\qquad E\psi_2=-4t\psi_1-2t\psi_3,\qquad E\psi_3=-6t\psi_2 .$$

One solution is $(\psi_1,\psi_2,\psi_3)=(2,\sqrt7,3)$ with $E=-2\sqrt7\,t$. The hopping elements are negative and connect all allowed configurations, so by the Perron–Frobenius theorem this positive solution is the ground state. With $E_P=-4t$, the true energy difference is $(4-2\sqrt7)\,t$, or -1.292 $t$.

The trial state is $\psi_1=\psi_2=\psi_3$. The three separations occur in the ratio 3 : 3 : 1, so its energy is

$$E=-\frac{3\cdot4+3\cdot6+6}{7}\,t=-\frac{36}{7}\,t .$$

This reproduces $\Delta E=-8t/7$ from the table and recovers 88.5 per cent of the true gain.

### The infinite simple cubic lattice

As $L\to\infty$, $d$ becomes the doping $\delta$, and $e$ becomes the energy per site $e_N$ of the polarised state. Cubic symmetry makes all bonds equal, so (2) holds with $z=6$ and $\varepsilon_b=-6t$.

With unit lattice constant, write the band as $x-2t\cos k_z$. The variable $x=-2t(\cos k_x+\cos k_y)$ has the square-lattice density of states

$$\rho(x)=\frac{1}{2\pi^2t}\,K\!\left(1-\frac{x^2}{16t^2}\right),\qquad |x|<4t,$$

where $K(m)$ is the complete elliptic integral of the first kind with parameter $m$. At fixed $x$ the occupied states have $|k_z|<\theta=\arccos[(x-\varepsilon_F)/2t]$, with the argument clipped to $[-1,1]$. Integrating $1$ over the empty and $\cos k_z$ over the occupied values of $k_z$ gives

$$d=\int\rho(x)\left(1-\frac\theta\pi\right)dx,\qquad e_N=-zt\int\rho(x)\,\frac{\sin\theta}{\pi}\,dx .$$

Evaluating $d$ and $e_N$ numerically yields, again in units of $t$:

| $\varepsilon_F$ | $d$ | $e_N$ | $-e_N/d$ | $K_\downarrow$ | $\Delta E$ |
|---|---|---|---|---|---|
| 3/2 | 0.285 | -0.841 | 2.947 | -1.299 | 0.148 |
| 1.241 | 0.323 | -0.892 | 2.766 | -1.525 | 0 |
| 1 | 0.357 | -0.931 | 2.607 | -1.739 | -0.132 |
| 0 | 0.500 | -1.002 | 2.005 | -2.665 | -0.660 |

$\Delta E$ turns negative as $d$ rises through $d_c$ = 0.32. For the square lattice, the same integrals with $z=4$ and $\rho(x)=1/(\pi\sqrt{4t^2-x^2})$ give $d_c$ = 0.49.

The cube and the infinite lattice obey the same equation (1). The simple cubic threshold lies between the doping $1/4$, at which the flip breaks even on the cube, and the doping $3/8$, at which it first wins there. Because the argument is variational, $d_c$ is an upper bound: a fully polarised phase that starts at small doping on the simple cubic lattice must end at or before a hole density of 0.32.